# Harmonic Selection Rules from Dynamical Symmetry: a program that tests the result

```python
# Result under test: dynamical symmetry fixes the harmonic orders of a driven target.
#  (a) inversion-symmetric target, E(t+T/2) = -E(t): only odd orders.
#  (b) target with a threefold axis, counter-rotating omega and 2 omega fields:
#      the dipole x+iy = sum_q c_q exp(i q omega t) has only q = 1 modulo 3,
#      so orders 3n+1 turn with the omega field and 3n-1 with the 2 omega field.
# Model (atomic units): one electron in a plane,
#   H(t) = p^2/2 + r^4/4 + trefoil*(x^3-3xy^2) + ellipse*x^2 - i*eta*r^4 + E(t).r
# The loss term eta stands in for ionization. Dipoles are per surviving electron.
import numpy as np
from scipy.linalg import eigh, eig, expm

omega = 0.35
amplitude = 0.3
eta = 0.002
period = 2 * np.pi / omega
basis_frequency = 2.0


def build_target(trefoil=0.0, ellipse=0.0, shells=20, cutoff=20.0):
    """Field-free eigenstates below cutoff, from a complete-shell oscillator basis."""
    n = shells + 5   # padding makes the retained polynomial matrix elements exact
    a = np.diag(np.sqrt(np.arange(1.0, n)), 1)
    one = np.eye(n)
    x1 = (a + a.T) / np.sqrt(2 * basis_frequency)
    x2 = x1 @ x1
    x3 = x2 @ x1
    x4 = x2 @ x2
    p2 = -0.5 * basis_frequency * (a.T - a) @ (a.T - a)
    keep = [i * n + j for i in range(n) for j in range(n) if i + j <= shells]

    def plane(left, right):
        return np.kron(left, right)[np.ix_(keep, keep)]

    r4 = plane(x4, one) + 2 * plane(x2, x2) + plane(one, x4)
    h = 0.5 * (plane(p2, one) + plane(one, p2)) + r4 / 4
    h = h + trefoil * (plane(x3, one) - 3 * plane(x1, x2))
    h = h + ellipse * plane(x2, one)
    energy, states = eigh(h)
    chosen = energy < cutoff
    c = states[:, chosen]
    lz = 1j * (plane(a, a.T) - plane(a.T, a))
    return {"energy": energy[chosen],
            "x": c.T @ plane(x1, one) @ c,
            "y": c.T @ plane(one, x1) @ c,
            "r4": c.T @ r4 @ c,
            "lz": c.T @ lz @ c}


# Fields are given as E_x + i E_y.
def linear(t):
    return amplitude * np.cos(omega * t) + 0j


def counter_rotating(t):
    return amplitude * (np.exp(1j * omega * t) + np.exp(-2j * omega * t))


def co_rotating(t):
    return amplitude * (np.exp(1j * omega * t) + np.exp(2j * omega * t))


def evolve(target, field, steps=720):
    """Evolution operators U(t_j, 0) over one period, by fourth-order Runge-Kutta."""
    h0 = np.diag(target["energy"]) - 1j * eta * target["r4"]
    dt = period / steps

    def generator(t):
        e = field(t)
        return -1j * (h0 + e.real * target["x"] + e.imag * target["y"])

    u = np.eye(len(h0), dtype=complex)
    history = [u]
    g_start = generator(0.0)
    for j in range(steps):
        g_mid = generator((j + 0.5) * dt)
        g_end = generator((j + 1) * dt)
        k1 = g_start @ u
        k2 = g_mid @ (u + 0.5 * dt * k1)
        k3 = g_mid @ (u + 0.5 * dt * k2)
        k4 = g_end @ (u + dt * k3)
        u = u + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        history.append(u)
        g_start = g_end
    return np.array(history)


def slowest_floquet(history):
    values, vectors = eig(history[-1])
    order = np.argsort(-np.abs(values))
    state = vectors[:, order[0]]
    return values[order], state / np.linalg.norm(state)


def dipole(target, history, state):
    psi = history[:-1] @ state
    r_plus = target["x"] + 1j * target["y"]
    top = np.sum(psi.conj() * (psi @ r_plus.T), axis=1)
    return top / np.sum(np.abs(psi) ** 2, axis=1)


def harmonics(target, history):
    state = slowest_floquet(history)[1]
    d = dipole(target, history, state)
    c = np.fft.fft(d) / len(d)
    return {q: abs(c[q]) for q in range(-9, 10)}


def strength(c, order):
    return np.hypot(c[order], c[-order])


def leak(c, allowed):
    """Largest forbidden amplitude divided by the largest amplitude."""
    return max(v for q, v in c.items() if not allowed(q)) / max(c.values())


def odd(q):
    return q % 2 == 1


def threefold(q):
    return q % 3 == 1


trefoil_strength, ellipse_strength = 0.1, 0.3
round_target = build_target()
trefoil_target = build_target(trefoil=trefoil_strength)
ellipse_target = build_target(ellipse=ellipse_strength)

lin_history = evolve(round_target, linear)
bi_history = evolve(round_target, counter_rotating)
lin_round = harmonics(round_target, lin_history)
bi_round = harmonics(round_target, bi_history)
lin_trefoil = harmonics(trefoil_target, evolve(trefoil_target, linear))
bi_trefoil = harmonics(trefoil_target, evolve(trefoil_target, counter_rotating))
lin_ellipse = harmonics(ellipse_target, evolve(ellipse_target, linear))
bi_ellipse = harmonics(ellipse_target, evolve(ellipse_target, counter_rotating))
co_round = harmonics(round_target, evolve(round_target, co_rotating))

print("All quantities in atomic units unless marked")
print(f"omega = {omega}, period = {period:.4f}, field amplitude = {amplitude}")
print(f"loss eta = {eta}, trefoil = {trefoil_strength}, ellipse = {ellipse_strength}")
print(f"states kept, round target: {len(round_target['energy'])}")
print(f"lowest level {round_target['energy'][0]:.5f}, "
      f"next {round_target['energy'][1]:.5f}")

# The one-period operator must be the N-th power of W = S^dagger U(T/N),
# and the Floquet state must be an eigenstate of W.
for name, history, fold in (("linear", lin_history, 2),
                            ("counter-rotating", bi_history, 3)):
    s = expm(-2j * np.pi / fold * round_target["lz"])
    w = s.conj().T @ history[(len(history) - 1) // fold]
    power_error = np.max(np.abs(np.linalg.matrix_power(w, fold) - history[-1]))
    values, state = slowest_floquet(history)
    mu = np.vdot(state, w @ state)
    eigen_error = np.linalg.norm(w @ state - mu * state)
    assert power_error < 1e-9 and eigen_error < 1e-8
    assert abs(values[0] - values[1]) > 1e-5   # nondegenerate Floquet state
    print(f"{name}: |U(T)-W^{fold}| = {power_error:.1e}, "
          f"eigenstate error = {eigen_error:.1e}")
    print(f"  loss per cycle = {100 * (1 - abs(values[0]) ** 2):.3f} %, "
          f"ground-state weight = {abs(state[0]) ** 2:.4f}")

print("Linear field, round target: order, dipole amplitude")
for order in range(1, 8):
    print(f"  {order}  {strength(lin_round, order):.3e}")
print("Counter-rotating, round target: order, |c_+q|, |c_-q|")
for order in range(1, 9):
    print(f"  {order}  {bi_round[order]:.3e}  {bi_round[-order]:.3e}")

print("Largest forbidden / largest amplitude (orders 0 to 9)")
for name, lin_c, bi_c in (("round", lin_round, bi_round),
                          ("trefoil", lin_trefoil, bi_trefoil),
                          ("ellipse", lin_ellipse, bi_ellipse)):
    print(f"  {name}: odd rule {leak(lin_c, odd):.1e}, "
          f"threefold rule {leak(bi_c, threefold):.1e}")
print(f"trefoil, linear field: order 2 amplitude = {strength(lin_trefoil, 2):.3e}")
print(f"ellipse, counter-rotating: order 3 amplitude = {strength(bi_ellipse, 3):.3e}")
print(f"ellipse, counter-rotating: |c_-1|/|c_+1| = {bi_ellipse[-1] / bi_ellipse[1]:.3e}")
print(f"round, co-rotating: order 3 amplitude = {strength(co_round, 3):.3e}")

# Rules hold where the symmetry exists and fail where it is missing.
for c in (lin_round, lin_ellipse):
    assert leak(c, odd) < 1e-9
for c in (bi_round, bi_trefoil):
    assert leak(c, threefold) < 1e-9
assert leak(lin_trefoil, odd) > 1e-4
assert leak(bi_ellipse, threefold) > 1e-4
assert strength(bi_ellipse, 3) > 1e-5 * max(bi_ellipse.values())
assert strength(co_round, 3) > 1e-5 * max(co_round.values())
# Allowed lines stand clear of the numerical floor.
floor_lin = max(v for q, v in lin_round.items() if not odd(q))
floor_bi = max(v for q, v in bi_round.items() if not threefold(q))
assert min(strength(lin_round, q) for q in (1, 3, 5, 7)) > 100 * floor_lin
assert min(bi_round[q] for q in (1, -2, 4, -5, 7, -8)) > 100 * floor_bi

# Sudden start from the field-free ground state: the violation is transient.
state = np.zeros(len(round_target["energy"]), dtype=complex)
state[0] = 1.0
third = (len(bi_history) - 1) // 3
violations = {}
for cycle in range(401):
    if cycle in (0, 20, 100, 400):
        d = dipole(round_target, bi_history, state)
        mismatch = d[third:] - np.exp(2j * np.pi / 3) * d[:-third]
        violations[cycle] = np.max(np.abs(mismatch)) / np.max(np.abs(d))
    state = bi_history[-1] @ state
    state /= np.linalg.norm(state)
print("Sudden start: cycles elapsed, relative violation of dipole relation")
for cycle, value in violations.items():
    print(f"  {cycle}  {value:.2e}")
assert violations[0] > 1e-3 and violations[400] < 1e-6

# Allowed amplitudes must be stable against a larger basis and finer time steps.
large_target = build_target(shells=24, cutoff=26.0)
large = harmonics(large_target, evolve(large_target, counter_rotating, steps=1080))
change = max(abs(large[q] / bi_round[q] - 1) for q in (1, -2, 4, -5, 7, -8))
print(f"larger basis ({len(large_target['energy'])} states), finer steps: "
      f"largest change = {100 * change:.1e} %")
assert change < 0.01

print("checks complete")
```

Running it gives:

```
All quantities in atomic units unless marked
omega = 0.35, period = 17.9520, field amplitude = 0.3
loss eta = 0.002, trefoil = 0.1, ellipse = 0.3
states kept, round target: 59
lowest level 0.93055, next 2.14070
linear: |U(T)-W^2| = 3.5e-14, eigenstate error = 2.0e-15
  loss per cycle = 8.836 %, ground-state weight = 0.9717
counter-rotating: |U(T)-W^3| = 1.3e-13, eigenstate error = 3.6e-15
  loss per cycle = 10.160 %, ground-state weight = 0.8411
Linear field, round target: order, dipole amplitude
  1  1.548e-01
  2  4.565e-17
  3  2.196e-03
  4  1.076e-16
  5  1.793e-05
  6  3.878e-17
  7  4.563e-08
Counter-rotating, round target: order, |c_+q|, |c_-q|
  1  2.057e-01  3.883e-17
  2  7.715e-17  2.814e-01
  3  7.036e-16  4.284e-16
  4  1.480e-02  4.495e-16
  5  9.771e-17  5.439e-03
  6  5.144e-17  1.088e-17
  7  1.698e-04  2.288e-17
  8  2.050e-17  1.102e-04
Largest forbidden / largest amplitude (orders 0 to 9)
  round: odd rule 9.7e-16, threefold rule 2.5e-15
  trefoil: odd rule 2.8e-02, threefold rule 1.7e-15
  ellipse: odd rule 8.6e-15, threefold rule 2.0e-01
trefoil, linear field: order 2 amplitude = 3.217e-03
ellipse, counter-rotating: order 3 amplitude = 3.380e-03
ellipse, counter-rotating: |c_-1|/|c_+1| = 1.471e-01
round, co-rotating: order 3 amplitude = 1.655e-02
Sudden start: cycles elapsed, relative violation of dipole relation
  0  8.51e-01
  20  4.16e-01
  100  8.15e-03
  400  1.15e-09
larger basis (88 states), finer steps: largest change = 1.5e-04 %
checks complete
```
